# Composition and relaxation of a SiGe film from two lattice constants

## Problem

A flat SiGe(001) film lies on a thick Si(001) substrate. Its measured lattice constants are

$$
a_\parallel=0.5450\ \text{nm},\qquad a_\perp=0.5530\ \text{nm},
$$

in the plane of the film and along the surface normal. The elastic constants of the film satisfy $D\equiv 2C_{12}/C_{11}=0.77$. The lattice constants of unstressed Si and Ge are $a_{\rm Si}=0.5431$ nm and $a_{\rm Ge}=0.5658$ nm, and the unstressed alloy is taken to follow Vegard's law. Find the Ge fraction $x$ and the degree of relaxation $R$.

The degree of relaxation compares the in-plane constant with its two natural limits. Let $a_0$ be the lattice constant that the same alloy would have free of stress. Then

$$
R=\frac{a_\parallel-a_{\rm Si}}{a_0-a_{\rm Si}} .
$$

A coherent film has taken over the in-plane constant of the substrate, $a_\parallel=a_{\rm Si}$, and has $R=0$. A film that has reached its own constant, $a_\parallel=a_0$, has $R=1$.

Neither measured number is $a_0$. The film is squeezed in the plane and bulges along the normal, so $a_\parallel$ is too small and $a_\perp$ too large. The problem is to find where between them $a_0$ lies.

## First estimate by scaling

The two constants differ by $0.0080$ nm, about 1.5 percent, so the strains are of the order of one percent and linear elasticity should serve. The in-plane squeeze and the perpendicular bulge are linked by a ratio of elastic constants, which is a number of order one. Setting it equal to one puts $a_0$ midway:

$$
a_0\approx\frac{0.5450+0.5530}{2}\ \text{nm}=0.5490\ \text{nm}.
$$

This exceeds $a_{\rm Si}$ by $0.0059$ nm. The full step from Si to Ge is $0.5658-0.5431=0.0227$ nm, and the in-plane constant has moved $0.5450-0.5431=0.0019$ nm away from Si. Hence

$$
x\approx\frac{0.0059}{0.0227}\approx0.26,\qquad
R\approx\frac{0.0019}{0.0059}\approx0.32 .
$$

The film is thus roughly one quarter Ge and one third relaxed. The elastic ratio must now be put in correctly.

## Exact solution within linear elasticity

### The surface condition

Strains are measured from the unstressed alloy, with tension positive:

$$
e_\parallel=\frac{a_\parallel-a_0}{a_0},\qquad
e_\perp=\frac{a_\perp-a_0}{a_0}.
$$

Take $x$ and $y$ along the cubic axes in the plane and $z$ along the normal. For a cubic crystal the normal stress on the (001) plane is

$$
\sigma_{zz}=C_{11}e_{zz}+C_{12}(e_{xx}+e_{yy}).
$$

Nothing pushes or pulls on the free surface, so $\sigma_{zz}=0$ there. In a flat, laterally uniform film, mechanical equilibrium requires $d\sigma_{zz}/dz=0$, and the surface value therefore holds through the whole film. The shear stresses $\sigma_{xz}$ and $\sigma_{yz}$ vanish for the same reason. In a cubic crystal each is $C_{44}$ times its own shear strain, so these shear strains vanish too and the $z$ axis of the cell stays perpendicular to the other two. The angle within the plane is not fixed by the surface; it is a right angle when both in-plane $\langle110\rangle$ directions are equally strained, as assumed here. Dislocations may still tilt the film slightly as a rigid whole, so both lattice constants are taken along the film's own axes.

With equal in-plane strains, $e_{xx}=e_{yy}=e_\parallel$ and $e_{zz}=e_\perp$, the condition becomes

$$
C_{11}e_\perp+2C_{12}e_\parallel=0
\quad\Longrightarrow\quad
e_\perp=-D\,e_\parallel .
$$

The factor 2 in $D$ counts the two in-plane directions. The minus sign says that a film squeezed in the plane expands along the normal.

### The free lattice constant

Insert the definitions of the strains and multiply by $a_0$:

$$
a_\perp-a_0=-D(a_\parallel-a_0).
$$

Collect the terms with $a_0$ on one side:

$$
a_\perp+D a_\parallel=a_0+D a_0=(1+D)a_0 ,
$$

and therefore

$$
a_0=\frac{a_\perp+D a_\parallel}{1+D}.
$$

This is a weighted mean. The weight of $a_\perp$ is $1/(1+D)=0.565$ and that of $a_\parallel$ is $D/(1+D)=0.435$. The perpendicular constant counts for more because, with $D<1$, it is displaced from $a_0$ by less.

Since the answers depend on small differences, it helps to subtract $a_{\rm Si}=(1+D)a_{\rm Si}/(1+D)$ before putting in numbers:

$$
a_0-a_{\rm Si}
=\frac{(a_\perp-a_{\rm Si})+D(a_\parallel-a_{\rm Si})}{1+D}
=\frac{0.0099+0.77\times0.0019}{1.77}\ \text{nm}
=0.00642\ \text{nm}.
$$

Thus $a_0=0.54952$ nm.

### Composition and relaxation

Vegard's law is the linear interpolation $a_0=a_{\rm Si}+x(a_{\rm Ge}-a_{\rm Si})$. Solving for $x$ gives

$$
x=\frac{a_0-a_{\rm Si}}{a_{\rm Ge}-a_{\rm Si}}
=\frac{0.00642}{0.0227}=0.283 .
$$

The definition of $R$ gives

$$
R=\frac{0.0019}{0.00642}=0.296 .
$$

**The film contains 28 percent Ge and is 30 percent relaxed.**

Substituting back, the in-plane strain is $-0.00452/0.54952=-0.822$ percent and the perpendicular strain is $+0.00348/0.54952=+0.633$ percent. Their ratio is $-0.77$, as required. A separate numerical solution starts from trial values of $x$ and $R$, finds the stress-free height from the full cubic stiffness matrix, and adjusts both unknowns until the two measured constants are met. It returns 28.28 and 29.60 percent, the same as the formulas.

### Two limits

For a coherent film $a_\parallel=a_{\rm Si}$, and the difference formula reduces to $a_\perp-a_{\rm Si}=(1+D)(a_0-a_{\rm Si})$. The perpendicular constant then exaggerates the change of lattice constant by the factor 1.77. If the present alloy were coherent, its perpendicular constant would be $0.5431+1.77\times0.00642=0.5545$ nm. The measured value is smaller, which is a sign of partial relaxation once the composition is known.

For a fully relaxed film $a_\parallel=a_0$, so $e_\parallel=0$, hence $e_\perp=0$ and $a_\perp=a_0$ as well. The value of $D$ then drops out.

A third limit shows where the method fails. As $x\to0$, both numerator and denominator of $R$ go to zero. The absolute error of the composition does not grow, but $R$ becomes a ratio of two measurement errors.

### What the rounding of the data allows

Let the measured constants be uncertain by $\delta_\parallel$ and $\delta_\perp$, each at most $d=0.00005$ nm in size, which is half of the last digit. The constants of Si and Ge and the value of $D$ are held fixed. The free constant changes by

$$
\delta a_0=\frac{\delta_\perp+D\delta_\parallel}{1+D}.
$$

This is largest when both errors have the same sign, and then equals $d$. The largest error of $x$ is therefore $0.00005/0.0227=0.0022$, or 0.22 percentage points.

For $R$, differentiate the quotient:

$$
\delta R=\frac{\delta_\parallel-R\,\delta a_0}{a_0-a_{\rm Si}}
=\frac{1}{a_0-a_{\rm Si}}
\left[\left(1-\frac{RD}{1+D}\right)\delta_\parallel-\frac{R}{1+D}\,\delta_\perp\right].
$$

For $0\le R\le1$ the first coefficient is positive and the second is not, so the worst case has errors of opposite sign:

$$
|\delta R|_{\max}=\frac{d}{a_0-a_{\rm Si}}
\left[1-\frac{RD}{1+D}+\frac{R}{1+D}\right]
=\frac{0.00005}{0.00642}\,(1-0.129+0.167)=0.0081 .
$$

To this accuracy $x=28.3\pm0.2$ percent and $R=29.6\pm0.8$ percent. In percentage points the relaxation is the less certain of the two, because the rounding error is divided by $a_0-a_{\rm Si}=0.0064$ nm for $R$ but by the full step of $0.0227$ nm for $x$.

## Comparison of the estimate with the solution

The estimate is the solution with $D=1$. The difference between the two free constants follows by subtraction:

$$
\frac{a_\perp+Da_\parallel}{1+D}-\frac{a_\perp+a_\parallel}{2}
=\frac{2a_\perp+2Da_\parallel-(1+D)(a_\perp+a_\parallel)}{2(1+D)}
=\frac{(1-D)(a_\perp-a_\parallel)}{2(1+D)} .
$$

With the present numbers this is $0.23\times0.0080/3.54=0.0005$ nm. The midpoint is too low by this amount, which makes $x$ too small by about 2 percentage points and $R$ too large by between 2 and 3. The estimate works because $D$ is close to one and because the error carries the further factor $1/[2(1+D)]$.

Other simple choices for $a_0$ also correspond to a value of $D$, and this shows what is wrong with them:

- Taking $a_\perp$ itself as the alloy constant means $D=0$, a film that does not respond along the normal. It gives 43.6 percent Ge.
- Taking the mean $(2a_\parallel+a_\perp)/3$ puts a weight $D/(1+D)=2/3$ on $a_\parallel$, which means $D=2$. Then $e_\perp=-2e_\parallel$, so the volume is conserved to first order. It gives 20.1 percent Ge, which is too low because the real film is compressible.

A different error is to use the correct $D$ but to assume coherence, replacing the measured $a_\parallel$ by $a_{\rm Si}$. This gives 24.6 percent Ge. Both lattice constants are needed because there are two unknowns.

## What 30 percent relaxation means

### Remaining strain energy

The in-plane stress follows from Hooke's law with $e_\perp=-(2C_{12}/C_{11})e_\parallel$ inserted:

$$
\sigma_\parallel=(C_{11}+C_{12})e_\parallel+C_{12}e_\perp
=M e_\parallel,\qquad
M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .
$$

The energy density is half of stress times strain, summed over the two in-plane directions; the normal direction adds nothing because $\sigma_{zz}=0$. Hence $u=Me_\parallel^2$. From the definition of $R$,

$$
a_\parallel-a_0=(a_{\rm Si}-a_0)+R(a_0-a_{\rm Si})=-(1-R)(a_0-a_{\rm Si}),
$$

so the strain is $1-R$ times that of a coherent film of the same alloy. The energy density is $(1-R)^2=0.704^2=0.496$ times the coherent value. A relaxation of 30 percent has removed half of the energy of the uniform misfit strain. Dislocations that cause the relaxation store energy of their own, which is not counted here and matters more the thinner the film.

This matters for the stability of the flat surface. Consider a ripple of height $h$ and wavelength $\lambda$. It changes the strain field to a depth of about $\lambda$, and the elastic energy gained per unit area scales as $u\lambda(h/\lambda)^2$. The added surface area costs about $\gamma(h/\lambda)^2$, where $\gamma$ is the surface energy. The gain wins for wavelengths beyond $\lambda_c\sim\gamma/u$. At fixed $\gamma$, halving $u$ doubles $\lambda_c$. This scaling argument treats the remaining strain as uniform and leaves out the local fields of dislocations.

### Misfit dislocations

Suppose that all the relaxation comes from 60-degree misfit dislocations at the interface. One of them has the line direction $[1\bar10]$ and the Burgers vector $\tfrac{a}{2}[101]$. The part of the Burgers vector that relieves misfit lies in the interface and perpendicular to the line, along $[110]/\sqrt2$:

$$
\frac a2(1,0,1)\cdot\frac{(1,1,0)}{\sqrt2}=\frac{a}{2\sqrt2}.
$$

For Si this is 0.1920 nm, which is also the spacing of the (220) atomic planes, which stand upright on the interface and contain the dislocation line. Each dislocation ends one extra plane of the substrate. If $L$ is the mean distance between dislocations, the substrate has one such plane more than the film over this length:

$$
\frac{2\sqrt2\,L}{a_{\rm Si}}-\frac{2\sqrt2\,L}{a_\parallel}=1
\quad\Longrightarrow\quad
L=\frac{a_{\rm Si}a_\parallel}{2\sqrt2\,(a_\parallel-a_{\rm Si})}\approx55\ \text{nm}.
$$

The rounding of $a_\parallel$ alone allows values from about 54 to 57 nm. A second array, with lines along $[110]$ and the same mean spacing, relieves the other direction.

## Validity and the real material

**Second order in strain.** One part of the nonlinear correction, the geometric part, can be found in a definite model, the diamond lattice with Keating forces. Its energy is a sum of squares of the deviations of $\mathbf r_i\cdot\mathbf r_j$ from their unstrained values, where $\mathbf r_i$ are the four bonds of an atom. In the strained cell these products are $(2a_\parallel^2+a_\perp^2)/16$ for $i=j$, and $-a_\perp^2/16$ or $(a_\perp^2-2a_\parallel^2)/16$ for $i\ne j$. All are linear in the squared lattice constants. The energy is thus a quadratic form in $a_\parallel^2-a_0^2$ and $a_\perp^2-a_0^2$, and its minimum over $a_\perp$ makes these two proportional. Small strains must reproduce $e_\perp=-De_\parallel$, which fixes the factor:

$$
a_\perp^2-a_0^2=-D(a_\parallel^2-a_0^2)
\quad\Longrightarrow\quad
e_\perp\approx-De_\parallel-\tfrac12D(1+D)e_\parallel^2 .
$$

For $a_0=0.54952$ nm the relaxed Keating lattice has $a_\perp=0.552975$ nm, lower than the linear result by $0.000025$ nm. When the strain is halved this departure falls by a factor of 3.99, as a second-order term should. Fitting the measured constants with this model changes $x$ to 28.34 percent and $R$ to 29.53 percent, which is within the rounding errors. This model has no third-order elastic constants for such a strain, so it does not give the correction of the real crystal. With typical measured values for Si, $C_{111}\approx-825$, $C_{112}\approx-451$ and $C_{123}\approx-64$ GPa, the departure shrinks to about $0.00001$ nm and the fit gives 28.31 and 29.57 percent, again within the rounding errors.

**The real alloy.** The elastic ratio $D$ is roughly 0.77 for Si and 0.75 for Ge. With these values, interpolating $D$ between the two elements moves $x$ and $R$ by less than 0.1 percentage points. Each change of 0.01 in $D$ moves them by about 0.1 percentage points, so a value of 0.70 for Ge would give a shift of about 0.2. The assumption that matters for the composition is Vegard's law. The lattice constant of real SiGe lies slightly below the straight line, by roughly $b\,x(1-x)$ with $b\approx0.0027$ nm. The equation for $x$ becomes

$$
0.0227\,x-0.0027\,x(1-x)=0.00642 ,
$$

with the solution $x=0.308$. A real film with these lattice constants would therefore contain about 31 percent Ge; 28 percent is the answer conditional on Vegard's law. The relaxation is unaffected, since $R$ contains $a_0$ but neither $x$ nor $a_{\rm Ge}$.

**Unequal relaxation.** The two dislocation arrays need not be equally dense. Strains $e_1$ and $e_2$ along the two $\langle110\rangle$ directions give $e_{xx}+e_{yy}=e_1+e_2$ and an in-plane shear, which does not enter $\sigma_{zz}$. The formulas then hold with the mean of the two in-plane constants. If the other direction had 0.5455 nm, the result would be 28.8 percent Ge and a mean relaxation of 32.9 percent. The size of the change depends on the trial value, but a difference of only 0.0005 nm between the two directions already moves $R$ by more than the rounding error, so both directions should be measured.

**Temperature.** The result refers to room temperature. Suppose that the film was grown 500 K higher and that its dislocation array has not changed since, so that $a_\parallel/a_{\rm Si}$ is fixed. With rough mean expansion coefficients of $3.7\times10^{-6}$ per kelvin for Si and $6.7\times10^{-6}$ for Ge, the free alloy expands more than the substrate. The misfit at growth was then larger, and the same array amounted to a relaxation about 1 percentage point lower than at room temperature.

**Surface shape.** A film that has broken up into ripples or islands can expand sideways at its crests without any dislocation. The stress is then no longer uniform, the condition $\sigma_{zz}=0$ need not hold at each point inside, and an $R$ obtained from average lattice constants mixes elastic and plastic relaxation. The spacing of 55 nm applies to the flat film alone.

## Numbers as computed

```
in-plane lattice constant: 0.5450 nm
perpendicular lattice constant: 0.5530 nm
D = 2*C12/C11: 0.77
Si and Ge lattice constants: 0.5431, 0.5658 nm
free alloy lattice constant a0: 0.54952 nm
a0 - a_Si: 0.00642 nm
in-plane strain: -0.822 percent
perpendicular strain: 0.633 percent
Ge content (Vegard): 28.28 percent
relaxation R: 29.60 percent
root search, Ge and R: 28.28, 29.60 percent
assumed rounding error of each constant: 0.00005 nm
largest error of Ge content: 0.22 percentage points
largest error of R: 0.81 percentage points
wrong Ge content, a_perp used as a0: 43.6 percent
wrong Ge content, simple mean as a0: 20.1 percent
wrong Ge content, coherence assumed: 24.6 percent
strain energy relative to coherent film: 0.496
edge part of Burgers vector: 0.1920 nm
mean misfit dislocation spacing: 55.1 nm
extra Si rows counted in 1 mm: 18156
Keating bond-bending ratio fitted to D: 0.2854
Keating perpendicular constant: 0.552975 nm
linear-law error ratio, full/half strain: 3.988
nonlinear elasticity, Ge: 28.34 percent
nonlinear elasticity, R: 29.53 percent
rough bowing parameter: 0.0027 nm
Ge content with bowing: 30.8 percent
rough D of Ge: 0.75
Ge content with alloy D: 28.34 percent
R with alloy D: 29.53 percent
trial constant along other <110>: 0.5455 nm
Ge content, unequal relaxation: 28.76 percent
mean R, unequal relaxation: 32.93 percent
rough growth temperature above room: 500 K
rough mean expansion, Si and Ge: 3.7e-06, 6.7e-06 1/K
R at growth temperature: 28.56 percent
```
